\section*{Valley-orbit levels of a substitutional donor in silicon}

\section{Result}

Silicon has six equivalent conduction minima, at $\mathbf k_i=k_0\mathbf n_i$ with
\[
\mathbf n_i\in\{+x,-x,+y,-y,+z,-z\}.
\]
A donor electron can occupy the lowest envelope state of any of them. The short-range part of the donor potential couples the six states, and the site symmetry fixes the pattern of the coupling.

\paragraph{Theorem.} Under assumptions (i)--(iv) below, the Hamiltonian matrix in the six valley states, in the order given above, is
\begin{equation}
H=\begin{pmatrix}
w&g&f&f&f&f\\
g&w&f&f&f&f\\
f&f&w&g&f&f\\
f&f&g&w&f&f\\
f&f&f&f&w&g\\
f&f&f&f&g&w
\end{pmatrix},
\label{eq:H}
\end{equation}
with $w,g,f$ real. Its eigenvalues are
\begin{align}
E_{A_1}&=w+g+4f &&\text{(singlet)},\label{eq:A}\\
E_{E}&=w+g-2f &&\text{(doublet)},\label{eq:E}\\
E_{T_2}&=w-g &&\text{(triplet)}.\label{eq:T}
\end{align}

Energies are measured from the conduction-band edge, so bound levels are negative. The number $g$ couples opposite valleys and $f$ couples perpendicular ones.

\paragraph{Assumptions.}
\begin{enumerate}
\item[(i)] The one-electron Hamiltonian $\hat H$, crystal plus donor, is invariant under the tetrahedral group $T_d$ about the donor nucleus, which is the origin. Spin-orbit coupling, external fields and strain are absent. The neighbours may relax, provided that they keep this symmetry.
\item[(ii)] The conduction band is nondegenerate at each minimum, and its Bloch state $\psi_i$ does not vanish at the origin.
\item[(iii)] Each valley carries the same envelope, turned to its own axis: $F_i(\mathbf r)$ depends only on $(\mathbf n_i\cdot\mathbf r)^2$ and $r^2$.
\item[(iv)] The six states $\phi_i=F_i\psi_i$ are orthonormal. A remark in Section 3 removes this condition.
\end{enumerate}

\section{Symmetry fixes the matrix}

The four nearest neighbours lie along $(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$ and $(-1,-1,1)$. For each of them the product $xyz$ is positive. The operations of $T_d$ are therefore the permutations of the coordinates combined with sign changes whose product is $+1$. There are $3!=6$ permutations and four such sign choices, hence 24 operations.

\paragraph{Lemma 1 (no phases).} With $\psi_i(0)$ chosen real and positive, every $R$ in $T_d$ permutes the valley states: $R\phi_i=\phi_{Ri}$, where $Ri$ is the valley along $R\mathbf n_i$.

\emph{Proof.} Let $(R\psi)(\mathbf r)=\psi(R^{-1}\mathbf r)$. The perfect crystal is invariant under $T_d$ about an atomic site, so $R\psi_i$ is a Bloch state with wave vector $R\mathbf k_i$ and the same energy. The band is nondegenerate there, so $R\psi_i=c\,\psi_{Ri}$, with $|c|=1$ because $R$ preserves the norm. At the origin, which $R$ leaves fixed,
\[
\psi_i(0)=c\,\psi_{Ri}(0).
\]
Both values are positive, so $c=1$. For the envelope, $\mathbf n_i\cdot R^{-1}\mathbf r=(R\mathbf n_i)\cdot\mathbf r$ and $|R^{-1}\mathbf r|=r$, so $F_i(R^{-1}\mathbf r)=F_{Ri}(\mathbf r)$. Multiplying the two results proves the lemma. $\square$

\paragraph{Lemma 2 (three numbers).} The matrix $H_{ij}=\langle\phi_i|\hat H|\phi_j\rangle$ has the form \eqref{eq:H}, with real entries.

\emph{Proof.} Since $R$ is unitary and commutes with $\hat H$,
\begin{equation}
H_{Ri,Rj}=\langle R\phi_i|\hat H|R\phi_j\rangle
=\langle\phi_i|R^\dagger\hat H R|\phi_j\rangle=H_{ij}.
\label{eq:inv}
\end{equation}
Ordered pairs that an operation carries into each other thus have equal matrix elements. It remains to sort the 36 pairs.

Cyclic permutations carry any axis into any other, and a half-turn about $z$ reverses $x$. Every valley can therefore be carried into every other. This makes the six diagonal elements equal; call them $w$. Each $R$ is linear, so it carries an opposite pair $(\mathbf n,-\mathbf n)$ into $(R\mathbf n,-R\mathbf n)$. The six ordered opposite pairs are therefore also connected; call their element $g$.

For a perpendicular pair, suppose that $R$ fixes both directions. It can then at most reverse the third axis, but the product of signs must be $+1$, so $R$ is the identity. The 24 operations hence carry the pair into 24 different ordered pairs. There are $6\times4=24$ ordered perpendicular pairs in all, so they share one element, $f$.

Each of the three sets contains $(j,i)$ whenever it contains $(i,j)$. Thus $H_{ij}=H_{ji}$, while hermiticity gives $H_{ji}=H_{ij}^*$. All entries are real. $\square$

\section{Diagonalization}

\paragraph{Proof of the theorem.} For each axis $a=x,y,z$ form an even and an odd combination,
\begin{equation}
s_a=\frac{\phi_{+a}+\phi_{-a}}{\sqrt2},\qquad
d_a=\frac{\phi_{+a}-\phi_{-a}}{\sqrt2}.
\label{eq:sd}
\end{equation}
On one axis the matrix elements are
\begin{align*}
\langle s_a|\hat H|s_a\rangle&=\tfrac12(w+g+g+w)=w+g,\\
\langle d_a|\hat H|d_a\rangle&=\tfrac12(w-g-g+w)=w-g,\\
\langle d_a|\hat H|s_a\rangle&=\tfrac12(w+g-g-w)=0.
\end{align*}
Between different axes $a\ne b$ all four elements equal $f$, so
\begin{align*}
\langle s_a|\hat H|s_b\rangle&=\tfrac12(f+f+f+f)=2f,\\
\langle d_a|\hat H|d_b\rangle&=\tfrac12(f-f-f+f)=0,\\
\langle d_a|\hat H|s_b\rangle&=\tfrac12(f+f-f-f)=0.
\end{align*}
The three odd states are therefore eigenstates with the common energy $w-g$, which is \eqref{eq:T}. The even states form the block
\begin{equation}
K=\begin{pmatrix}w+g&2f&2f\\2f&w+g&2f\\2f&2f&w+g\end{pmatrix}
=(w+g-2f)\,I+2f\,J,
\label{eq:K}
\end{equation}
where every entry of $J$ is 1. Acting on $(1,1,1)$, $J$ gives three times that vector; acting on a vector whose components sum to zero, it gives zero. Its eigenvalues are thus $3,0,0$. The eigenvalues of $K$ are $w+g-2f+6f=w+g+4f$, once, and $w+g-2f$, twice. These are \eqref{eq:A} and \eqref{eq:E}. $\square$

Normalized eigenstates are
\begin{align}
A_1:&\quad (s_x+s_y+s_z)/\sqrt3,\label{eq:vA}\\
E:&\quad (s_x-s_y)/\sqrt2,\qquad (2s_z-s_x-s_y)/\sqrt6,\label{eq:vE}\\
T_2:&\quad d_x,\quad d_y,\quad d_z.\label{eq:vT}
\end{align}

\paragraph{Lemma 3 (labels).} The three eigenspaces are irreducible and carry the representations $A_1$, $E$ and $T_2$.

\emph{Proof.} List the classes as identity (1 operation), $C_3$ (8), $C_2$ (3), $S_4$ (6) and mirror (6). The odd states change sign with their axis, so they transform as the coordinates $x,y,z$. Their characters are the traces $3,0,-1,-1,1$ of the coordinate matrices, which define $T_2$. The sum of squared characters is $9+0+3+6+6=24$, the order of the group, so the triplet is irreducible.

The even states are permuted without signs. Their characters count the axes mapped to themselves, whatever the direction: $3,0,3,1,1$. The sum \eqref{eq:vA} is invariant and has character 1 throughout. Subtracting it leaves $2,-1,2,0,0$, the characters of $E$. Here the squares sum to $4+8+12=24$, so the doublet is irreducible too. $\square$

No spin-independent perturbation that keeps $T_d$ can split the doublet or the triplet, because an invariant operator acts as a constant within an irreducible space that occurs once. Different levels may still coincide for special parameters: $A_1$ meets $E$ at $f=0$, $E$ meets $T_2$ at $g=f$, and $A_1$ meets $T_2$ at $g=-2f$.

\paragraph{Remark (overlap).} If the $\phi_i$ are not orthogonal, replace $\hat H$ by the identity operator in \eqref{eq:inv}. The overlap matrix then has the form \eqref{eq:H} with entries $1,\sigma_g,\sigma_f$. Both matrices are diagonal in the states \eqref{eq:vA}--\eqref{eq:vT}, and each level is a ratio, for example
\[
E_{A_1}=\frac{w+g+4f}{1+\sigma_g+4\sigma_f}.
\]
The degeneracies are unchanged.

\section{Order of the levels and the contact limit}

\paragraph{Corollary.} The parameters follow from the levels by
\begin{align}
w&=\tfrac16(E_{A_1}+2E_E+3E_{T_2}),\nonumber\\
g&=\tfrac16(E_{A_1}+2E_E-3E_{T_2}),\label{eq:invert}\\
f&=\tfrac16(E_{A_1}-E_E).\nonumber
\end{align}
The singlet is the lowest level if and only if $f<0$ and $g+2f<0$.

\emph{Proof.} From \eqref{eq:A} and \eqref{eq:E}, $E_{A_1}+2E_E=3w+3g$, because the terms in $f$ cancel. Also $3E_{T_2}=3w-3g$. The sum of these is $6w$ and their difference is $6g$. Subtraction of the levels gives
\begin{equation}
E_{A_1}-E_E=6f,\qquad E_{A_1}-E_{T_2}=2g+4f,
\label{eq:gaps}
\end{equation}
and both must be negative for the singlet to lie lowest. $\square$

Symmetry thus fixes the degeneracies and leaves the order to the potential. The remaining difference, $E_E-E_{T_2}=2(g-f)$, puts the triplet below the doublet when $g>f$.

\paragraph{Contact limit.} Let the coupling between valleys come from a potential $u\,\delta(\mathbf r)$, added to a smooth part that gives each valley the energy $w_0$. The added matrix element is
\[
uF(0)^2\psi_i(0)\psi_j(0)=v
\]
for every pair, including $i=j$. Hence $w=w_0+v$ and $g=f=v$, and the levels become
\begin{equation}
E_{A_1}=w_0+6v,\qquad E_E=E_{T_2}=w_0.
\label{eq:contact}
\end{equation}
In \eqref{eq:vA} the six amplitudes add at the nucleus, giving $\sqrt6\,F(0)\psi(0)$. In \eqref{eq:vE} and \eqref{eq:vT} they cancel. An attractive contact potential, $v<0$, therefore lowers the singlet by six times the one-valley shift and leaves the other five states together. A splitting between $E$ and $T_2$ requires $g\ne f$, which a pure contact term does not supply.

\section{The matrix from computed Bloch states}

The form \eqref{eq:H} can be compared with integrals in which it is not assumed. Silicon is described here by a local empirical pseudopotential with lattice constant $0.543$ nm. Its form factors are $-0.21$, $0.04$ and $0.08$ Ry for reciprocal vectors of squared length 3, 8 and 11 in units of $(2\pi/a)^2$. Plane-wave diagonalization puts the minimum at $0.85$ of $2\pi/a$ and gives a gap of about $0.8$ eV, below the real gap of roughly $1.1$ eV. The Bloch density at the nucleus is $0.77$ of the cell average at the plane-wave cutoff used, and $0.72$ at a larger one, so assumption (ii) holds in this model. This is a pseudo-density, not the true electron density at a nucleus.

The model impurity is a Gaussian $\exp(-r^2/b^2)$ with $b=0.10$ nm and amplitude $-10$ eV on the donor, plus Gaussians of the same width and amplitude $+1$ eV on the four neighbours. It does not represent phosphorus. The envelopes are Gaussians with radii $2.44$ nm across and $1.40$ nm along the valley axis. These radii are rounded; using them exactly as printed makes $w$, $g$ and $f$ below about $0.6\%$ smaller in magnitude. The Bloch states were computed separately at the six minima, and all 36 integrals of the impurity potential between the valley states were evaluated. This potential is itself invariant under $T_d$, so its matrix must also have the form \eqref{eq:H}; the kinetic energy of the envelope is not included, and the numbers are not complete donor levels. The integrals give
\[
w=-1.9166,\quad g=0.1049,\quad f=-0.5386\ \text{meV},
\]
with departures from the three-number form at the level of rounding error. The digits serve to compare the matrix with the formulas and are not all converged: a larger plane-wave cutoff and a finer search for the minimum change $g$ by about $8\%$, and $w$ and $f$ by less than $1\%$. The levels given here and below move by about $0.01$ meV. Numerical diagonalization gives
\[
-3.9662,\quad -2.0215\ (\text{three times}),\quad -0.7346\ (\text{twice})\ \text{meV}.
\]
Equation \eqref{eq:A} gives $-1.9166+0.1049-2.1544=-3.9661$ meV, equal within the rounding of the inputs. Here $g$ is positive, yet the singlet is lowest, because $f$ and $g+2f=-0.9723$ meV are both negative.

Doubling the amplitude on one neighbour, with all else fixed, leaves a single threefold axis. The levels become $-3.6485$, $-1.8246$ (twice), $-1.5220$ and $-0.4296$ (twice) meV. The triplet has split into a doublet and a singlet, so its degeneracy did depend on the tetrahedral symmetry. When the impurity is instead one Gaussian of width $0.0005$ nm, the singlet shift is $6.000$ times the one-valley shift, as \eqref{eq:contact} requires.

\section{Worked example}

Take the round values
\[
w=-35.5,\qquad g=-1.5,\qquad f=-2.0\ \text{meV}.
\]
They are chosen to land in the regime of phosphorus in silicon. The formulas give
\begin{align*}
E_{A_1}&=-35.5-1.5-8.0=-45.0\ \text{meV},\\
E_{T_2}&=-35.5+1.5=-34.0\ \text{meV},\\
E_E&=-35.5-1.5+4.0=-33.0\ \text{meV}.
\end{align*}
Numerical diagonalization of \eqref{eq:H} returns the same six values. The singlet lies $11$ meV below the triplet and $12$ meV below the doublet. The upper two levels are only $1$ meV apart, since $2(g-f)=1.0$ meV. Equation \eqref{eq:invert} recovers, for instance, $f=(-45+33)/6=-2.0$ meV.

\paragraph{Strain.} Strain can move all six minima together; this common shift is left out, and energies are measured from the mean of the six minima. Relative to that mean, uniaxial strain along $z$ shifts the $z$ valleys by $+2d/3$ and the other four by $-d/3$, where $d$ is the deformation potential times the strain anisotropy $\varepsilon_{zz}-\varepsilon_{xx}$. With a rough $9$ eV and an anisotropy of $10^{-4}$, $d=0.90$ meV. The triplet splits into $-34.3$ meV (twice) and $-33.4$ meV. The singlet has no first-order shift, because the six valley shifts sum to zero. It couples to the second state of \eqref{eq:vE} through
\[
\frac{d}{\sqrt{18}}\left(2\cdot\tfrac23+\tfrac13+\tfrac13\right)=\frac{\sqrt2}{3}\,d .
\]
Second-order perturbation theory then gives
\[
\Delta E_{A_1}\simeq-\frac{2d^2}{9(E_E-E_{A_1})}=-\frac{2(0.90)^2}{9\times12}=-0.015\ \text{meV},
\]
and full diagonalization agrees to this accuracy. The ground state keeps $99.9\%$ of its $A_1$ weight. This small strain hardly touches the ground state, but it moves the upper levels by amounts comparable with their separation.

\paragraph{Temperature.} If the electron stays within these six states, the share of the singlet is
\[
p_{A_1}=\left(1+3e^{-11\,\mathrm{meV}/k_BT}+2e^{-12\,\mathrm{meV}/k_BT}\right)^{-1}.
\]
It is $1.00$ at $4.2$ K, $0.53$ at $77$ K and $0.24$ at $300$ K. Ionization and higher bound states are left out, so the last two values describe the division among the six states and not the occupation of the donor.

\paragraph{Envelope.} The one-valley effective-mass equation, with masses $0.19$ and $0.92\,m_e$ and relative permittivity $11.7$, was treated with the trial function $\exp[-(\rho^2/a_\perp^2+z^2/a_\parallel^2)^{1/2}]$. Minimization gives $-29.6$ meV and the radii $a_\perp=2.44$ nm and $a_\parallel=1.40$ nm. The singlet lies $15.4$ meV deeper, so its envelope need not remain the one-valley 1s function. A hydrogenic 2s function has $1/\sqrt8$ of the 1s amplitude at the nucleus. Treating the extra binding as a contact shift gives a coupling of $-15.4/\sqrt8=-5.4$ meV. The 2s level is placed at $-29.6/4=-7.4$ meV, which is $37.6$ meV above the singlet. The resulting shift is $-5.44^2/37.6=-0.79$ meV, with a 2s admixture of about $2\%$. This is only part of the change, because higher bound states and the continuum are left out. In a spherical model with a short-range well fitted to the same binding, about $10\%$ of the weight lies outside the 1s function. In this contact estimate only the singlet moves, because the amplitudes of the $E$ and $T_2$ states cancel at the nucleus. A short-range potential of finite extent can shift all three levels. Either way the tetrahedral symmetry is kept, so the effective $w,g,f$ obtained from \eqref{eq:invert} change but the degeneracies do not.

\paragraph{Field and neighbouring donors.} In a field $\mathcal E=0.01$ MV/cm, the hydrogenic polarizability with radius $a_\perp$ gives a Stark shift of about $-0.26$ meV. This overestimates the shift of the singlet, whose deeper binding makes it more compact: with the two masses above and a short-range well fitted to $45$ meV, the shift averaged over the valleys is only about $-0.04$ meV. For a triangular barrier of height $45$ meV and mass $0.19\,m_e$, the tunnelling exponent
\[
\frac{4\sqrt{2m}\,(45\ \mathrm{meV})^{3/2}}{3\hbar e\mathcal E}
\]
is $28$, so tunnelling is slow compared with the orbital motion. The triangular barrier leaves out the Coulomb tail, which lowers the barrier. A hydrogenic estimate that includes it gives, for the same mass of $0.19\,m_e$, a lifetime of the order of milliseconds, so a donor that must hold its electron for longer needs a smaller field. At a donor density of $10^{17}$ cm$^{-3}$ a regular array would have a spacing of $21.5$ nm. A hydrogenic estimate of the hopping energy at that distance, without valley interference, is $0.07$ meV. Randomly placed donors have a mean nearest-neighbour distance of only about $12$ nm, where the same estimate gives about $2$ meV. Averaged over directions, both values are too large for the levels of the example, because the wave function decays faster along the heavy-mass axis and for deeper binding. With envelopes matched to depths of $45$ to $33$ meV and the two masses above, the hopping energy at $12$ nm is about $0.3$ to $0.8$ meV when averaged over directions, and about $0.9$ to $2$ meV across the valley axis. For the upper levels this is comparable with their separation or larger. These are estimates of size; none of them replaces a calculation for a given device.

\section{Real donors and the limits of the theorem}

For phosphorus in silicon the three levels lie at depths of roughly $45$, $34$ and $33$ meV. The example was fitted to that regime, so its agreement is no prediction. What the theorem supplies is the grouping $1+3+2$ and the form of the states. An implanted ion meets the assumptions only after annealing has placed it on a lattice site and removed nearby damage. A vacancy or a second impurity nearby lowers the symmetry. On a nearest-neighbour site it can split the triplet, but the doublet survives as long as the threefold axis through the two sites remains. On a second-neighbour site it can split both. Residual strain can also lower the symmetry: for the anisotropy of $10^{-4}$ used above, the triplet components move by $-0.3$ and $+0.6$ meV, while the ground state moves by $-0.015$ meV.

Spin doubles the degeneracies to 2, 6 and 4 for $A_1$, $T_2$ and $E$. Within the triplet, whose states transform as $x,y,z$, spin-orbit coupling acts to first order as $\lambda\,\mathbf L\cdot\mathbf S$ with $L=1$ and $S=\tfrac12$. Its eigenvalues are
\[
\frac{\lambda}{2}\left[j(j+1)-2-\tfrac34\right]=
\begin{cases}\lambda/2,& j=\tfrac32\ \text{(four states)},\\ -\lambda,& j=\tfrac12\ \text{(two states)}.\end{cases}
\]
The sextet therefore splits into $4+2$. The threefold orbital degeneracy of the theorem belongs to the regime in which $\lambda$ is small compared with the resolution of interest.
